# Zero Mode of a Unit Kekule Vortex in Graphene, Derived Twice: a numerical check

```python
"""
Zero mode of a unit vortex in the Kekule mass of graphene.
Claim: for Delta(r) = D0(r) exp(i(theta+alpha)) there is one normalisable
zero mode per spin, on sublattice A only:
    psi_A(r) ~ cos(K.r + alpha/2 - pi/4) * F(r),
    F(r) = exp(-integral_0^r D0/(hbar v)),   hbar v = 3 t a / 2.
An antivortex (theta -> -theta) has its mode on sublattice B.
Symbols: t hopping, a bond length, K valley wave vector, D0 mass amplitude
D_inf*tanh(r/xi), theta polar angle about a hexagon centre, alpha offset.
Bond change: (2/3) D0 cos(K.s_j + 2K.r_A + phase of Delta).
Energies in eV, lengths in nm.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.sparse.linalg import eigsh
from scipy.spatial import cKDTree
from scipy.special import j0

# ---------------- inputs (rough values for a Kekule-gapped sheet) ----------
t, a = 2.8, 0.142
D_inf, xi, alpha = 0.2, 1.0, 0.7
t_second, eps_r, E_fermi, T = 0.1, 5.0, 1.0, 300.0
R_inner, R_disk, rim_potential = 13.0, 14.0, 1.0

hv = 1.5 * t * a
decay = hv / D_inf
power = xi / decay
root3 = np.sqrt(3.0)
s = a * np.array([[0, 1], [-root3 / 2, -0.5], [root3 / 2, -0.5]])
K = np.array([4 * np.pi / (3 * root3 * a), 0.0])


def amplitude(r):
    return D_inf * np.tanh(r / xi)


def F(r):
    return np.cosh(r / xi) ** (-power)


# ---------------- uniform mass: Bloch bands of the six-atom cell -----------
def lowest_band(k, phase):
    D = np.zeros((3, 3), complex)
    for i in range(3):
        for j in range(3):
            b = i if i == j else 3 - i - j
            change = 2 / 3 * D_inf * np.cos(K @ s[j] + 2 * K @ s[i] + phase)
            D[b, i] -= (t + change) * np.exp(-1j * k @ s[j])
    return np.linalg.svd(D, compute_uv=False)[-2:]


band_error = 0.0
for phase in (0.0, 0.7, 2.0, 4.1):
    for k in ([0, 0], [0.2, 0.1], [-0.1, 0.3], [0.3, -0.2]):
        k = np.array(k, float)
        expected = np.hypot(D_inf, hv * np.linalg.norm(k))
        band_error = max(band_error,
                         np.max(abs(lowest_band(k, phase) / expected - 1)))
# tolerance: lattice corrections of relative order k*a and D_inf/t
assert band_error < 0.03

# ---------------- continuum solution in Cartesian derivatives --------------
chi = alpha / 2 - np.pi / 4


def u_env(x, y):
    return np.exp(1j * chi) * F(np.hypot(x, y))


def v_env(x, y):
    return np.exp(-1j * chi) * F(np.hypot(x, y))


rng = np.random.default_rng(1)
x, y = rng.uniform(-5, 5, (2, 40))
h = 1e-4


def gradient(f):
    return ((f(x + h, y) - f(x - h, y)) / (2 * h),
            (f(x, y + h) - f(x, y - h)) / (2 * h))


mass = amplitude(np.hypot(x, y)) * np.exp(1j * (np.arctan2(y, x) + alpha))
ux, uy = gradient(u_env)
vx, vy = gradient(v_env)
res1 = -1j * hv * (ux + 1j * uy) - mass * v_env(x, y)
res2 = 1j * hv * (vx - 1j * vy) - np.conj(mass) * u_env(x, y)
dirac_residual = max(np.max(abs(res1)), np.max(abs(res2)))
assert dirac_residual < 1e-6


# ---------------- radial channels: are there other zero modes? -------------
def radial(c1, c2, start):
    def rhs(r, f):
        w = amplitude(r) / hv
        return [c1 * f[0] / r - w * f[1], c2 * f[1] / r - w * f[0]]
    sol = solve_ivp(rhs, (1e-3, 25.0), start, t_eval=[10.0, 25.0],
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y


growth = {"A": [], "B": []}
for ang in range(-3, 5):
    for name, c1, c2 in (("A", ang, -ang), ("B", -ang, ang - 2)):
        if c1 < 0 and c2 < 0:
            continue  # both solutions singular as 1/r: not normalisable
        if c1 == 0 and c2 == 0:
            continue  # treated separately just below
        f = radial(c1, c2, [1.0, 0.0] if c1 >= 0 else [0.0, 1.0])
        weight = np.array([10.0, 25.0]) * np.sum(f ** 2, axis=0)
        growth[name].append(weight[1] / weight[0])
assert min(growth["A"]) > 1 and min(growth["B"]) > 1
good = radial(0, 0, [1.0, 1.0])
bad = radial(0, 0, [1.0, -1.0])
assert abs(good[0, 0] / F(10.0) - 1) < 1e-4
assert abs(bad[0, 0] * F(10.0) - 1) < 1e-4

# ---------------- lattice disk --------------------------------------------
n = int(R_disk / a)
I, J = np.meshgrid(np.arange(-n, n + 1), np.arange(-n, n + 1))
cells = root3 * a * np.column_stack([(I + J / 2).ravel(),
                                     (root3 / 2 * J).ravel()])
pos_A, pos_B = cells + s[0], cells - s[0]
pos_A = pos_A[np.hypot(*pos_A.T) < R_disk]
pos_B = pos_B[np.hypot(*pos_B.T) < R_disk]
N_A, N_B = len(pos_A), len(pos_B)
r_A, r_B = np.hypot(*pos_A.T), np.hypot(*pos_B.T)
tree = cKDTree(pos_B)
bond_list = []
for j in range(3):
    dist, idx = tree.query(pos_A + s[j], distance_upper_bound=1e-3)
    ok = np.where(np.isfinite(dist))[0]
    bond_list.append((j, ok, idx[ok]))


def hopping_matrix(winding, offset, stepped=False):
    rows, cols, vals = [], [], []
    for j, ia, ib in bond_list:
        mid = pos_A[ia] + s[j] / 2
        angle = np.arctan2(mid[:, 1], mid[:, 0])
        if stepped:
            third = 2 * np.pi / 3
            angle = third * np.round(angle / third)
        change = 2 / 3 * amplitude(np.hypot(*mid.T)) * np.cos(
            K @ s[j] + 2 * pos_A[ia] @ K + winding * angle + offset)
        rows.append(ib)
        cols.append(ia)
        vals.append(-(t + change))
    return sp.csr_matrix((np.concatenate(vals), (np.concatenate(rows),
                         np.concatenate(cols))), shape=(N_B, N_A))


def low_states(winding, offset, stepped=False):
    D = hopping_matrix(winding, offset, stepped)
    rim_A = sp.diags(rim_potential * (r_A > R_inner))
    rim_B = sp.diags(-rim_potential * (r_B > R_inner))
    H = sp.bmat([[rim_A, D.T], [D, rim_B]], format="csc")
    start = np.random.default_rng(2).normal(size=N_A + N_B)
    E, vec = eigsh(H, k=6, sigma=0.002, v0=start)
    order = np.argsort(abs(E))
    mode = vec[:, order[0]]
    return E[order[0]], abs(E[order[1]]), mode[:N_A], mode[N_A:]


def predicted(pos, offset):
    wave = np.cos(pos @ K + offset / 2 - np.pi / 4) * F(np.hypot(*pos.T))
    return wave / np.linalg.norm(wave)


E_v, next_v, vA, vB = low_states(1, alpha)
weight_A = vA @ vA
overlap_A = (predicted(pos_A, alpha) @ vA) ** 2
assert abs(E_v) < 0.01 * D_inf and next_v > 0.5 * D_inf
assert weight_A > 0.995 and overlap_A > 0.98

E_av, next_av, wA, wB = low_states(-1, alpha)
weight_B = wB @ wB
overlap_B = (predicted(pos_B, alpha) @ wB) ** 2
assert abs(E_av) < 0.01 * D_inf and next_av > 0.5 * D_inf
assert weight_B > 0.995 and overlap_B > 0.98

E_none = abs(low_states(0, alpha)[0])
assert E_none > 0.5 * D_inf

E_step, next_step, sA, sB = low_states(1, 0.0, stepped=True)
weight_step = sA @ sA
overlap_step = (predicted(pos_A, 0.0) @ sA) ** 2
assert abs(E_step) < 0.05 * D_inf and next_step > 0.25 * D_inf
assert weight_step > 0.97

# ---------------- size of the mode ----------------------------------------
r = np.linspace(0, 40, 4001)
density = F(r) ** 2
density /= simpson(2 * np.pi * r * density, x=r)
ring = 2 * np.pi * r * density
cumulative = np.concatenate([[0], np.cumsum((ring[1:] + ring[:-1]) / 2)])
cumulative *= r[1] - r[0]
r50, r90 = np.interp([0.5, 0.9], cumulative, r)
mean_r = simpson(r * ring, x=r)
mean_r_lattice = (r_A @ vA ** 2) / weight_A
assert abs(mean_r_lattice / mean_r - 1) < 0.05

# ---------------- second-neighbour hopping --------------------------------
adjacency = (hopping_matrix(0, 0.0) != 0).astype(float)
second = (adjacency.T @ adjacency).tolil()
second.setdiag(0)
second = second.tocsr()
unit = vA / np.sqrt(weight_A)
shift_lattice = -t_second * (unit @ (second @ unit)) - 3 * t_second
mean_mass2 = simpson(ring * amplitude(r) ** 2, x=r)
shift_formula = -t_second * mean_mass2 / t ** 2
# tolerance: gradient corrections of order D_inf/t, plus the cut rim
assert abs(shift_lattice / shift_formula - 1) < 0.1

# ---------------- Coulomb energy of two opposite spins in the mode --------
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / eps_r
q = np.linspace(0, 10, 801)
bessel = j0(np.outer(q, r))


def repulsion(rho, q_screen=0.0):
    form = simpson(2 * np.pi * r * rho * bessel, x=r, axis=1)
    factor = np.ones_like(q) if q_screen == 0 else q / (q + q_screen)
    return coulomb * simpson(factor * form ** 2, x=q)


pure_exp = 2 / (np.pi * decay ** 2) * np.exp(-2 * r / decay)
assert abs(repulsion(pure_exp) / (coulomb * 3 * np.pi / (8 * decay)) - 1) < 2e-3
U_bare = repulsion(density)
states = 2 * E_fermi / (np.pi * hv ** 2)
carriers = (E_fermi ** 2 - D_inf ** 2) / (np.pi * hv ** 2)
q_TF = 2 * np.pi * coulomb * states
U_screened = repulsion(density, q_TF)
assert 0 < U_screened < U_bare
thermal = const.k * T / const.e

# ---------------- output ---------------------------------------------------
print(f"hopping t = {t:.2f} eV, bond length a = {a:.3f} nm")
print(f"hbar v = {hv:.4f} eV nm")
print(f"Dirac speed v = {hv * 1e-9 * const.e / const.hbar:.3e} m/s")
print(f"mass far from core = {D_inf:.3f} eV, full gap = {2*D_inf:.3f} eV")
print(f"largest bond change 2*D_inf/3 = {2*D_inf/3:.4f} eV")
print(f"core radius xi = {xi:.2f} nm, phase offset alpha = {alpha:.2f} rad")
print(f"decay length hbar v/D_inf = {decay:.3f} nm")
print(f"exponent D_inf*xi/(hbar v) = {power:.4f}")
print(f"radius holding 50% of probability = {r50:.2f} nm")
print(f"radius holding 90% of probability = {r90:.2f} nm")
print(f"mean radius, formula = {mean_r:.3f} nm")
print(f"mean radius, lattice = {mean_r_lattice:.3f} nm")
print(f"largest relative band error, uniform mass = {band_error:.4f}")
print(f"largest Dirac residual = {dirac_residual:.1e} eV")
print(f"least growth of r*|f|^2, 10 to 25 nm, A = {min(growth['A']):.3g}")
print(f"least growth of r*|f|^2, 10 to 25 nm, B = {min(growth['B']):.3g}")
print(f"disk: radius {R_disk:.1f} nm, A sites {N_A}, B sites {N_B}")
print(f"rim: beyond {R_inner:.1f} nm, staggered +-{rim_potential:.1f} eV")
print(f"vortex: level nearest zero = {E_v*1e3:.3f} meV")
print(f"vortex: next level |E| = {next_v*1e3:.1f} meV")
print(f"vortex: weight on A = {weight_A:.6f}")
print(f"vortex: squared overlap with formula = {overlap_A:.5f}")
print(f"antivortex: level nearest zero = {E_av*1e3:.3f} meV")
print(f"antivortex: next level |E| = {next_av*1e3:.1f} meV")
print(f"antivortex: weight on B = {weight_B:.6f}")
print(f"antivortex: squared overlap with formula = {overlap_B:.5f}")
print(f"no vortex: lowest |E| = {E_none*1e3:.1f} meV")
print(f"three-domain vortex: level = {E_step*1e3:.3f} meV")
print(f"three-domain vortex: next |E| = {next_step*1e3:.1f} meV")
print(f"three-domain vortex: weight on A = {weight_step:.5f}")
print(f"three-domain vortex: overlap^2 with formula = {overlap_step:.4f}")
print(f"second-neighbour hopping t' = {t_second:.2f} eV")
print(f"shift from t', lattice = {shift_lattice*1e3:.4f} meV")
print(f"shift from t', formula = {shift_formula*1e3:.4f} meV")
print(f"relative permittivity around sheet = {eps_r:.1f}")
print(f"Coulomb repulsion, neutral sheet = {U_bare*1e3:.1f} meV")
print(f"Fermi level above Dirac point, doped = {E_fermi:.2f} eV")
print(f"carrier density, doped = {carriers*1e14:.2e} cm^-2")
print(f"Thomas-Fermi screening length = {1/q_TF:.3f} nm")
print(f"Coulomb repulsion, doped sheet = {U_screened*1e3:.1f} meV")
print(f"kT at {T:.0f} K = {thermal*1e3:.2f} meV")
print(f"thermal width 3.5 kT = {3.5*thermal*1e3:.1f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
hopping t = 2.80 eV, bond length a = 0.142 nm
hbar v = 0.5964 eV nm
Dirac speed v = 9.061e+05 m/s
mass far from core = 0.200 eV, full gap = 0.400 eV
largest bond change 2*D_inf/3 = 0.1333 eV
core radius xi = 1.00 nm, phase offset alpha = 0.70 rad
decay length hbar v/D_inf = 2.982 nm
exponent D_inf*xi/(hbar v) = 0.3353
radius holding 50% of probability = 2.58 nm
radius holding 90% of probability = 5.86 nm
mean radius, formula = 3.058 nm
mean radius, lattice = 3.042 nm
largest relative band error, uniform mass = 0.0075
largest Dirac residual = 3.4e-10 eV
least growth of r*|f|^2, 10 to 25 nm, A = 6.96e+04
least growth of r*|f|^2, 10 to 25 nm, B = 1.11e+04
disk: radius 14.0 nm, A sites 11760, B sites 11760
rim: beyond 13.0 nm, staggered +-1.0 eV
vortex: level nearest zero = 0.497 meV
vortex: next level |E| = 186.5 meV
vortex: weight on A = 0.998592
vortex: squared overlap with formula = 0.99834
antivortex: level nearest zero = -0.497 meV
antivortex: next level |E| = 186.5 meV
antivortex: weight on B = 0.998592
antivortex: squared overlap with formula = 0.99834
no vortex: lowest |E| = 209.4 meV
three-domain vortex: level = 3.580 meV
three-domain vortex: next |E| = 115.4 meV
three-domain vortex: weight on A = 0.98442
three-domain vortex: overlap^2 with formula = 0.9056
second-neighbour hopping t' = 0.10 eV
shift from t', lattice = -0.4432 meV
shift from t', formula = -0.4386 meV
relative permittivity around sheet = 5.0
Coulomb repulsion, neutral sheet = 110.0 meV
Fermi level above Dirac point, doped = 1.00 eV
carrier density, doped = 8.59e+13 cm^-2
Thomas-Fermi screening length = 0.309 nm
Coulomb repulsion, doped sheet = 8.0 meV
kT at 300 K = 25.85 meV
thermal width 3.5 kT = 90.5 meV
ALL CHECKS PASSED
```
